# Roughness scattering by parallel displacements of quantum-well walls: a program that tests the result

```python
# RESULT UNDER TEST: in a flat quantum well whose two walls are displaced in
# parallel by D(r), the matrix element linear in D vanishes inside each subband
# and between subbands of equal parity, but is twice the one-wall value between
# subbands of opposite parity:
#   M_mn = s F_mn (P D1 - D2),  P = (-1)^(m+n),
#   F_mn = 2 sqrt(E_m E_n / (L_m L_n)),  L_n = L + 2/kappa_n.
# D1, D2: displacements of left and right wall along +z; s: sign of
# phi_m phi_n at the right wall; kappa_n: decay constant in the barrier.
# Internal units: eV and nm; rates in 1/s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erf, j0

# Rough GaAs/AlGaAs parameters
mass, barrier_mass = 0.067, 0.097
V0, L = 0.30, 10.0
sigma, corr_len = 0.28, 8.0
temperature, kinetic = 77.0, 0.010
eps_static, eps_high, phonon, band_gap = 12.9, 10.9, 0.036, 1.5
slope = 0.002            # eV/nm, a field of 0.02 MV/cm
corr = 0.9

hb = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18  # hbar^2/2m
hbar_ev = const.hbar / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm


def level(n, width=L, barrier=V0):
    """Wave number, decay constant, energy, effective width of state n."""
    k0 = np.sqrt(barrier / hb)
    k = brentq(lambda q: q * width + 2 * np.arcsin(q / k0) - n * np.pi,
               0, k0, xtol=1e-14)
    kappa = np.sqrt(k0**2 - k**2)
    return k, kappa, hb * k**2, width + 2 / kappa


states = {n: level(n) for n in (1, 2, 3)}
E = {n: states[n][2] for n in states}


def phi(n, z):
    k, kappa, _, leff = states[n]
    wave = np.cos if n % 2 else np.sin
    side = 1.0 if n % 2 else np.sign(z)
    outside = side * wave(k * L / 2) * np.exp(-kappa * (np.abs(z) - L / 2))
    return np.sqrt(2 / leff) * np.where(np.abs(z) <= L / 2,
                                        wave(k * z), outside)


def F(m, n):
    return 2 * np.sqrt(E[m] * E[n] / (states[m][3] * states[n][3]))


def sign_wall(m, n):
    return float(np.sign(phi(m, L / 2) * phi(n, L / 2)))


def wall_element(m, n, d1, d2):
    """Matrix element of the true potential change, by quadrature."""
    def f(z):
        return float(phi(m, z) * phi(n, z))
    left = quad(f, -L / 2, -L / 2 + d1)[0]
    right = quad(f, L / 2, L / 2 + d2)[0]
    return V0 * (left - right)


# Wall elements from the definition, for several displacement patterns
d = 1e-3
for m in states:
    for n in states:
        for d1, d2 in ((d, 0), (0, d), (d, d), (d, -d)):
            expected = sign_wall(m, n) * F(m, n) * ((-1)**(m + n) * d1 - d2)
            assert abs(wall_element(m, n, d1, d2) - expected) \
                < 3e-3 * d * F(m, n)

# Pressure on one wall, and the hard-wall limit
for n in states:
    dEdL = (level(n, L + 1e-4)[2] - level(n, L - 1e-4)[2]) / 2e-4
    assert abs(dEdL + F(n, n)) < 1e-5 * F(n, n)
hard_coupling = 8 * np.pi**2 * hb / L**3
h1, h2 = level(1, L, 1e4), level(2, L, 1e4)
assert abs(4 * np.sqrt(h1[2] * h2[2] / (h1[3] * h2[3])) / hard_coupling - 1) \
    < 0.01

# Finite-difference states: independent levels, tilt, mass step
h, half = 0.01, 3000
z = (np.arange(-half, half) + 0.5) * h
edges = np.arange(-half, half + 1) * h


def grid_states(tilt=0.0, outer_mass=mass):
    m_edge = np.where(np.abs(edges) < L / 2, mass, outer_mass)
    m_edge = np.where(np.isclose(np.abs(edges), L / 2),
                      (mass + outer_mass) / 2, m_edge)
    w = hb * mass / m_edge
    diagonal = (w[:-1] + w[1:]) / h**2 + V0 * (np.abs(z) > L / 2) + tilt * z
    e, v = eigh_tridiagonal(diagonal, -w[1:-1] / h**2,
                            select='i', select_range=(0, 2))
    return e, v / np.sqrt(h)


e_grid, v_grid = grid_states()
for n in states:
    assert abs(e_grid[n - 1] / E[n] - 1) < 2e-4

# Commutator and dipole forms of the parallel-wall coupling
for m in states:
    for n in states:
        D = h * np.sum(phi(m, z) * np.gradient(phi(n, z), h))
        dipole = h * np.sum(phi(m, z) * z * phi(n, z))
        direct = sign_wall(m, n) * F(m, n) * ((-1)**(m + n) - 1)
        assert abs((E[m] - E[n]) * D - direct) < 1e-3 * F(m, n)
        assert abs(-(E[m] - E[n])**2 * dipole / (2 * hb) - direct) \
            < 1e-3 * F(m, n)

# A fixed potential slope restores the diagonal element
v_tilt = grid_states(tilt=slope)[1][:, 0]
iw = int(round(L / 2 / h))
dens_left = np.mean(v_tilt[half - iw - 1:half - iw + 1]**2)
dens_right = np.mean(v_tilt[half + iw - 1:half + iw + 1]**2)
tilt_element = V0 * (dens_left - dens_right)
assert abs(tilt_element / slope - 1) < 0.01

# Exact two-dimensional diagonalization of rippled wells with graded walls
box, n_basis, n_points, grade, J = 30.0, 80, 1000, 0.5, 3
zb = -box / 2 + box * np.arange(1, n_points) / n_points
dz = box / n_points
kz = np.pi * np.arange(1, n_basis + 1) / box
S_basis = np.sqrt(2 / box) * np.sin(np.outer(zb + box / 2, kz))
dS_basis = np.sqrt(2 / box) * np.cos(np.outer(zb + box / 2, kz)) * kz


def potential_matrix(dl, dr, v_left):
    v = 0.5 * v_left * (1 - erf((zb + L / 2 - dl) / grade)) \
        + 0.5 * V0 * (1 + erf((zb - L / 2 - dr) / grade))
    return (S_basis * v[:, None]).T @ S_basis * dz


def ripple_levels(k, G, amp_left, amp_right, v_left=V0):
    theta = 2 * np.pi * np.arange(16) / 16
    mats = np.array([potential_matrix(amp_left * np.cos(t),
                                      amp_right * np.cos(t), v_left)
                     for t in theta])
    comps = [np.tensordot(np.cos(s * theta), mats, axes=1) / 16
             for s in range(2 * J + 1)]
    H = np.block([[comps[abs(i - j)] for j in range(2 * J + 1)]
                  for i in range(2 * J + 1)])
    kin = np.concatenate([hb * (kz**2 + (k + j * G)**2)
                          for j in range(-J, J + 1)])
    return eigvalsh(H + np.diag(kin))


eg, cg = eigh(np.diag(hb * kz**2) + potential_matrix(0, 0, V0))
Dg = cg.T @ (S_basis.T @ dS_basis * dz) @ cg
wave_g = S_basis @ cg[:, :3]
wall_shape = V0 * np.exp(-((zb - L / 2) / grade)**2) / (grade * np.sqrt(np.pi))
Fg11 = dz * np.sum(wall_shape * wave_g[:, 0]**2)
Fg31 = abs(dz * np.sum(wall_shape * wave_g[:, 0] * wave_g[:, 2]))

G_intra, a1 = 0.25, 0.02
one = ripple_levels(-G_intra / 2, G_intra, 0, a1)
both = ripple_levels(-G_intra / 2, G_intra, a1, a1)
uneven = ripple_levels(-G_intra / 2, G_intra, a1, a1, v_left=0.2)
gap_one, gap_both, gap_uneven = (x[1] - x[0] for x in (one, both, uneven))
assert abs(gap_one / (a1 * Fg11) - 1) < 0.01
assert gap_both < 1e-3 * gap_one and gap_uneven < 1e-3 * gap_one

# Surviving second-order intrasubband coupling at momentum transfer 2G
a2 = 0.1
second = ripple_levels(0, G_intra, a2, a2)
gap_second = second[2] - second[1]
g = hb * G_intra**2
T1g = hb * dz * np.sum((dS_basis @ cg[:, 0])**2)
virtual = np.sum(g**2 * Dg[1:, 0]**2 / (eg[1:] - eg[0] - g))
gap_second_formula = a2**2 / 2 * (G_intra**2 * T1g + virtual)
assert abs(gap_second / gap_second_formula - 1) < 0.02

# Crossing of subband 1 with subband 2 (opposite parity) and 3 (equal parity)
a3 = 0.01


def crossing_gap(upper):
    G = np.sqrt((eg[upper] - eg[0]) / (1.5 * hb))
    target = eg[upper] + hb * (0.25 * G)**2
    lev = ripple_levels(0.25 * G, G, a3, a3)
    near = lev[np.argsort(np.abs(lev - target))[:2]]
    return abs(near[1] - near[0])


gap21, gap31 = crossing_gap(1), crossing_gap(2)
gap21_formula = a3 * abs((eg[1] - eg[0]) * Dg[1, 0])
assert abs(gap21 / gap21_formula - 1) < 0.01
assert gap31 < 0.1 * a3 * Fg31

# Partial correlation: average the true elements over Gaussian displacements
x, wx = np.polynomial.hermite.hermgauss(4)
for m, n, factor in ((1, 1, 2 * (1 - corr)), (2, 1, 2 * (1 + corr))):
    mean_sq = 0.0
    for xi, wi in zip(x, wx):
        for xj, wj in zip(x, wx):
            u, v = np.sqrt(2) * xi, np.sqrt(2) * xj
            element = wall_element(m, n, d * u,
                                   d * (corr * u + np.sqrt(1 - corr**2) * v))
            mean_sq += wi * wj / np.pi * element**2
    assert abs(mean_sq / (factor * F(m, n)**2 * d**2) - 1) < 0.01


# Roughness spectrum and golden-rule rates
def spectrum(q):
    return np.pi * sigma**2 * corr_len**2 * np.exp(-q**2 * corr_len**2 / 4)


for q in (0.0, 0.2, 0.4):
    hankel = quad(lambda r: 2 * np.pi * r * sigma**2
                  * np.exp(-(r / corr_len)**2) * j0(q * r),
                  0, 8 * corr_len, limit=200)[0]
    assert abs(hankel - spectrum(q)) < 1e-6 * spectrum(0)

M21 = 2 * F(2, 1)
dE = E[2] - E[1]
q21 = np.sqrt(dE / hb)
rate21 = M21**2 * spectrum(q21) / (2 * hb * hbar_ev)
k_in = np.sqrt(kinetic / hb)
angle = 2 * np.pi * np.arange(400) / 400
q_angle = 2 * k_in * np.abs(np.sin(angle / 2))
mean_angle = np.mean((1 - np.cos(angle)) * spectrum(q_angle))
rate_mom = 2 * F(1, 1)**2 * mean_angle / (2 * hb * hbar_ev)


def lattice_rate(k_start, final_kinetic, element_sq, momentum_weight):
    """Golden rule as an explicit sum over final wave vectors."""
    dk, width = 0.002, 0.002
    axis = (np.arange(-275, 275) + 0.5) * dk
    kx, ky = np.meshgrid(axis, axis)
    kk = np.hypot(kx, ky)
    delta = np.exp(-((hb * kk**2 - final_kinetic) / width)**2 / 2) \
        / (width * np.sqrt(2 * np.pi))
    weight = 1 - kx / kk if momentum_weight else 1.0
    total = np.sum(weight * spectrum(np.hypot(kx - k_start, ky)) * delta)
    return 2 * np.pi / hbar_ev * element_sq * total * dk**2 / (2 * np.pi)**2


assert abs(lattice_rate(0, dE, M21**2, False) / rate21 - 1) < 0.02
assert abs(lattice_rate(k_in, kinetic, 2 * F(1, 1)**2, True)
           / rate_mom - 1) < 0.02
mobility = 1e4 * const.e / (rate_mom * mass * const.m_e)

# Sizes of neglected effects
slope_sq = quad(lambda q: q**3 * spectrum(q) / (2 * np.pi), 0, 3)[0]
assert abs(slope_sq / (4 * sigma**2 / corr_len**2) - 1) < 1e-6
T1 = hb * h * np.sum(np.gradient(phi(1, z), h)**2)
D21 = M21 / dE
shift_slope = slope_sq * T1
shift_virtual = -quad(lambda q: q * spectrum(q) / (2 * np.pi)
                      * (hb * q**2 * D21)**2 / (dE + hb * q**2), 0, 3)[0]
e_step, v_step = grid_states(outer_mass=barrier_mass)
D_step = h * np.sum(v_step[:, 1] * np.gradient(v_step[:, 0], h))
M21_step = abs((e_step[1] - e_step[0]) * D_step)
nonparabolic = (1 - mass)**2 * E[2] / band_gap
q_screen = coulomb / (hb * eps_static)
screen = 1 + q_screen / (2 * k_in)
kT = const.k * temperature / const.e
occupation = 1 / (np.exp((dE - kinetic) / kT) + 1)
density = k_in**2 / (2 * np.pi) * 1e14

# Optical-phonon emission from the bottom of subband 2 (Froehlich coupling)
q_ph = np.sqrt((dE - phonon) / hb)
zc = np.linspace(-20, 20, 801)
hc = zc[1] - zc[0]
rho = phi(1, zc) * phi(2, zc)
overlap = hc**2 * rho @ np.exp(-q_ph * np.abs(zc[:, None] - zc)) @ rho
qz = np.linspace(-8, 8, 1601)
form = hc * np.exp(1j * np.outer(qz, zc)) @ rho
overlap_qz = q_ph / np.pi * (qz[1] - qz[0]) \
    * np.sum(np.abs(form)**2 / (q_ph**2 + qz**2))
assert abs(overlap_qz / overlap - 1) < 5e-3
rate_ph = phonon / hbar_ev * np.pi * coulomb / (2 * hb) \
    * (1 / eps_high - 1 / eps_static) * overlap / q_ph

print(f"well width {L:.1f} nm, barrier {V0:.2f} eV, mass {mass} m_e")
print(f"roughness rms {sigma} nm, correlation length {corr_len} nm")
print(f"hbar^2/(2m) = {hb:.4f} eV nm^2")
for n in states:
    print(f"state {n}: E = {1e3*E[n]:.2f} meV, kappa = {states[n][1]:.4f} 1/nm,"
          f" L_n = {states[n][3]:.3f} nm")
print(f"E2-E1 = {1e3*dE:.2f} meV")
print(f"one-wall F11 = {1e3*F(1,1):.3f} meV/nm, F21 = {1e3*F(2,1):.3f} meV/nm,"
      f" F31 = {1e3*F(3,1):.3f} meV/nm")
print(f"parallel walls |M21|/D = {1e3*M21:.3f} meV/nm")
print(f"hard-wall value of |M21|/D = {1e3*hard_coupling:.2f} meV/nm")
print("-- exact diagonalization, graded walls, erf width "
      f"{grade} nm, box {box:.0f} nm --")
print(f"intrasubband ripple: G = {G_intra} 1/nm, amplitude {a1} nm")
print(f"gap, one wall: {1e6*gap_one:.3f} ueV; a*F11: {1e6*a1*Fg11:.3f} ueV")
print(f"gap, parallel walls: {1e6*gap_both:.1e} ueV")
print(f"gap due to fixed box ends, parallel walls, left barrier 0.2 eV: {1e6*gap_uneven:.1e} ueV")
print(f"second-order gap at transfer 2G, amplitude {a2} nm: "
      f"{1e6*gap_second:.3f} ueV; formula {1e6*gap_second_formula:.3f} ueV")
print(f"1-2 crossing gap, amplitude {a3} nm: {1e6*gap21:.2f} ueV; "
      f"formula {1e6*gap21_formula:.2f} ueV")
print(f"1-3 detuning at nominal crossing (levels cross exactly nearby), parallel walls: {1e6*gap31:.3f} ueV; "
      f"one-wall scale a*F31: {1e6*a3*Fg31:.2f} ueV")
print("-- rates --")
print(f"wave number for 2->1 from k=0: {q21:.4f} 1/nm")
print(f"S(q) there: {spectrum(q21):.4f} nm^4; S(0): {spectrum(0):.3f} nm^4")
print(f"2->1 roughness rate, parallel walls: {rate21:.3e} 1/s, "
      f"lifetime {1e12/rate21:.2f} ps")
print(f"2->1 lifetime, uncorrelated walls: {2e12/rate21:.2f} ps")
print(f"subband 1 kinetic energy {1e3*kinetic:.0f} meV: k = {k_in:.4f} 1/nm,"
      f" density if degenerate {density:.2e} 1/cm^2")
print(f"angular mean of (1-cos)S: {mean_angle:.3f} nm^4")
print(f"momentum relaxation, uncorrelated walls: {rate_mom:.3e} 1/s")
print(f"unscreened mobility, uncorrelated walls: {mobility:.3e} cm^2/Vs")
print(f"unscreened mobility, correlation {corr}: "
      f"{mobility/(1-corr):.3e} cm^2/Vs")
print("-- neglected effects --")
print(f"one-wall rms first-order element F11*sigma: "
      f"{1e3*F(1,1)*sigma:.3f} meV")
print(f"kappa_1*sigma = {states[1][1]*sigma:.3f}")
print(f"rms wall slope {np.sqrt(slope_sq):.4f}; kinetic energy along z "
      f"{1e3*T1:.2f} meV")
print(f"second-order shifts, parallel walls: slope term {1e3*shift_slope:.3f} meV, "
      f"virtual subband 2 {1e3*shift_virtual:.3f} meV")
print(f"field {slope*10:.2f} MV/cm: wall element {1e3*tilt_element:.3f} meV/nm,"
      f" slope {1e3*slope:.3f} meV/nm, times sigma {1e3*slope*sigma:.3f} meV")
print(f"barrier mass {barrier_mass} m_e: E2-E1 = "
      f"{1e3*(e_step[1]-e_step[0]):.2f} meV, "
      f"|M21|/D = {1e3*M21_step:.3f} meV/nm")
print(f"nonparabolic energy-mass increase at E2, about half that of the density-of-states mass (gap {band_gap} eV): "
      f"{100*nonparabolic:.1f} percent")
print(f"screening wave number {q_screen:.4f} 1/nm; dielectric factor at 2k (zero-thickness layer, zero temperature) "
      f"{screen:.2f}, squared {screen**2:.2f}")
print(f"kT at {temperature:.0f} K = {1e3*kT:.2f} meV; occupation at bottom of "
      f"subband 2: {occupation:.1e}")
print(f"phonon {1e3*phonon:.0f} meV, eps {eps_static} and {eps_high}: "
      f"q = {q_ph:.4f} 1/nm, overlap {overlap:.4f}")
print(f"phonon emission 2->1: {rate_ph:.3e} 1/s, "
      f"lifetime {1e12/rate_ph:.2f} ps")
print("checks complete")
```

It prints:

```
well width 10.0 nm, barrier 0.30 eV, mass 0.067 m_e
roughness rms 0.28 nm, correlation length 8.0 nm
hbar^2/(2m) = 0.5687 eV nm^2
state 1: E = 34.21 meV, kappa = 0.6837 1/nm, L_n = 12.925 nm
state 2: E = 132.59 meV, kappa = 0.5426 1/nm, L_n = 13.686 nm
state 3: E = 271.50 meV, kappa = 0.2239 1/nm, L_n = 18.934 nm
E2-E1 = 98.38 meV
one-wall F11 = 5.293 meV/nm, F21 = 10.127 meV/nm, F31 = 12.321 meV/nm
parallel walls |M21|/D = 20.254 meV/nm
hard-wall value of |M21|/D = 44.90 meV/nm
-- exact diagonalization, graded walls, erf width 0.5 nm, box 30 nm --
intrasubband ripple: G = 0.25 1/nm, amplitude 0.02 nm
gap, one wall: 109.496 ueV; a*F11: 109.496 ueV
gap, parallel walls: 5.2e-09 ueV
gap due to fixed box ends, parallel walls, left barrier 0.2 eV: 6.1e-03 ueV
second-order gap at transfer 2G, amplitude 0.1 nm: 12.589 ueV; formula 12.594 ueV
1-2 crossing gap, amplitude 0.01 nm: 207.35 ueV; formula 207.36 ueV
1-3 detuning at nominal crossing (levels cross exactly nearby), parallel walls: 0.216 ueV; one-wall scale a*F31: 123.71 ueV
-- rates --
wave number for 2->1 from k=0: 0.4159 1/nm
S(q) there: 0.9896 nm^4; S(0): 15.763 nm^4
2->1 roughness rate, parallel walls: 5.423e+11 1/s, lifetime 1.84 ps
2->1 lifetime, uncorrelated walls: 3.69 ps
subband 1 kinetic energy 10 meV: k = 0.1326 1/nm, density if degenerate 2.80e+11 1/cm^2
angular mean of (1-cos)S: 7.077 nm^4
momentum relaxation, uncorrelated walls: 5.297e+11 1/s
unscreened mobility, uncorrelated walls: 4.956e+04 cm^2/Vs
unscreened mobility, correlation 0.9: 4.956e+05 cm^2/Vs
-- neglected effects --
one-wall rms first-order element F11*sigma: 1.482 meV
kappa_1*sigma = 0.191
rms wall slope 0.0700; kinetic energy along z 26.47 meV
second-order shifts, parallel walls: slope term 0.130 meV, virtual subband 2 -0.044 meV
field 0.02 MV/cm: wall element 2.000 meV/nm, slope 2.000 meV/nm, times sigma 0.560 meV
barrier mass 0.097 m_e: E2-E1 = 93.66 meV, |M21|/D = 18.811 meV/nm
nonparabolic energy-mass increase at E2, about half that of the density-of-states mass (gap 1.5 eV): 7.7 percent
screening wave number 0.1963 1/nm; dielectric factor at 2k (zero-thickness layer, zero temperature) 1.74, squared 3.03
kT at 77 K = 6.64 meV; occupation at bottom of subband 2: 1.6e-06
phonon 36 meV, eps 12.9 and 10.9: q = 0.3312 1/nm, overlap 0.1595
phonon emission 2->1: 1.490e+12 1/s, lifetime 0.67 ps
checks complete
```
